\section*{Why capture need not mean charge transfer from Ar+ to O2}

\section*{Question}

The reaction
\[
\mathrm{Ar^+ + O_2\rightarrow Ar+O_2^+}
\]
releases about 3.7 eV, and the attraction between ion and molecule pulls slow partners together. Why, then, does it proceed at 300 K at only a tenth of the Langevin capture rate or less?

\section*{Answer: capture and electron transfer are separate events}

Capture brings the partners close. For the reaction to happen, an electron must then pass from O$_2$ to Ar$^+$, and the energy set free must go somewhere. No photon or third body takes it up during a brief binary encounter, so it must become relative motion of the products or internal energy of O$_2^+$.

Recoil and vibration are both poor outlets here. The heavy partners move too slowly for the electron jump to turn several eV directly into recoil. Vibration of ground-state O$_2^+$ can match the energy, but only in a highly excited level whose wave function hardly overlaps that of O$_2$ in its lowest level. The levels with good overlap lie far from resonance.

This explains why capture is insufficient. It does not predict the fraction one tenth, which comes from a measured rate of roughly $5\times10^{-11}$ cm$^3$/s. The argument below leaves out rotation of O$_2^+$, which would need more than 100 units of angular momentum to take up 3 eV. It treats one product electronic state, an O$_2$ bond not distorted by the ion, and entrance and product curves that shift relative to each other by at most 0.5 eV as the partners meet. Within these limits the direct route is blocked. The observed reaction therefore points to something outside them, such as a second product state, a bond distorted at close range or a much larger shift of the curves.

\section*{The capture rate}

The algebra uses atomic units, with $\hbar=e=m_e=1$. Let $R$ be the ion--molecule distance, $\mu$ the reduced mass and $\alpha$ the isotropic polarizability of O$_2$. The ion's field $1/R^2$ induces a dipole, and the interaction energy is
\[
U(R)=-\frac{\alpha}{2}\left(\frac1{R^2}\right)^2=-\frac{\alpha}{2R^4}.
\]
For collision energy $E$ and impact parameter $b$, the angular momentum satisfies $L^2=2\mu Eb^2$. The effective radial potential is therefore
\[
U_{\rm eff}=\frac{L^2}{2\mu R^2}-\frac{\alpha}{2R^4}
=\frac{Eb^2}{R^2}-\frac{\alpha}{2R^4}.
\]
Its maximum follows from
\[
-\frac{2Eb^2}{R^3}+\frac{2\alpha}{R^5}=0,
\qquad R_*^2=\frac{\alpha}{Eb^2}.
\]
Inserting this radius gives
\[
U_{\rm eff}(R_*)=\frac{E^2b^4}{\alpha}-\frac{E^2b^4}{2\alpha}
=\frac{E^2b^4}{2\alpha}.
\]
The ion passes inward if this barrier lies below $E$, hence if $b<b_c$ with $b_c^4=2\alpha/E$. The cross section is $\sigma=\pi b_c^2$ and the relative speed is $u=\sqrt{2E/\mu}$, so
\[
k_L=\sigma u=\pi\sqrt{\frac{2\alpha}{E}}\sqrt{\frac{2E}{\mu}}
=2\pi\sqrt{\frac{\alpha}{\mu}} .
\]
The energy cancels, so thermal averaging leaves $k_L$ unchanged. The energy release $Q$ does not appear at all.

If transfer outside the capture barrier is negligible, the reaction rate is
\[
k=k_L\langle P\rangle ,
\]
where $\langle P\rangle$ is the mean transfer probability per capture. Exothermicity opens product channels; it does not set $\langle P\rangle=1$.

Nor does the long-range attraction bring the channels into resonance. Before transfer the charge polarizes O$_2$; afterwards it polarizes Ar. Isotropic polarization therefore changes the energy gap by only $(\alpha_{\rm O_2}-\alpha_{\rm Ar})/(2R^4)$. For a mismatch of 0.1 \AA$^3$ at the barrier radius of 4.15 \AA\ (for $b=b_c$ and $E=3kT/2$ at 300 K), this is 0.002 eV. The orientation of O$_2$ matters more, through both its quadrupole and its anisotropic polarizability, but at this distance it too shifts the gap by only a few hundredths of an eV, against a release of 3.7 eV.

\section*{Why recoil cannot take up the energy}

Consider one product level at energy $\Delta$ relative to the entrance channel. Let the coupling fall as $e^{-aR}$, and let the partners meet head-on at speed $v$ and rebound from an exponential wall. With kinetic energy $K=\mu v^2/2$ and wall energy $Ke^{-2a(R-R_t)}$, the path is
\[
R(t)=R_t+\frac1a\ln\cosh(avt).
\]
To verify this, differentiate: $\dot R=v\tanh(avt)$. Then
\[
\frac{\mu\dot R^2}{2}=K\left[1-\operatorname{sech}^2(avt)\right]
=K-Ke^{-2a(R-R_t)},
\]
which is energy conservation. Along this path the coupling is
\[
V(t)=V_0\operatorname{sech}(t/T),\qquad T=\frac1{av},
\]
where $V_0$ is its value at the turning point.

Let $A$ and $B$ be the amplitudes of the entrance and product states:
\[
i\dot A=VB,\qquad i\dot B=VA+\Delta B .
\]
The first equation gives $B=i\dot A/V$. Substitution into the second gives
\[
\ddot A+\left(i\Delta-\frac{\dot V}{V}\right)\dot A+V^2A=0 .
\]
Now set $z=[1+\tanh(t/T)]/2$. Then
\begin{align*}
\dot z&=\frac{2z(1-z)}T, &
\ddot z&=\frac{2(1-2z)}T\,\dot z,\\
\frac{\dot V}{V}&=\frac{1-2z}{T}, &
V^2&=4V_0^2z(1-z).
\end{align*}
Using $\dot A=A'\dot z$ and $\ddot A=A''\dot z^2+A'\ddot z$, with primes for $d/dz$, and dividing by $\dot z^2$, one finds
\[
z(1-z)A''+\tfrac12\left[1-2z+i\Delta T\right]A'+g^2A=0,
\qquad g=V_0T .
\]
This is the hypergeometric equation with parameters $g$, $-g$ and $c=\frac12+i\delta$, where $\delta=\Delta T/2$. The solution with $A=1$ and $B=0$ at $z=0$ is $A={}_2F_1(g,-g;c;z)$. The other solution, which starts as $z^{1-c}$, would give a nonzero initial $B$. Gauss's value at $z=1$ is
\[
A(\infty)=\frac{\Gamma(c)^2}{\Gamma(c-g)\Gamma(c+g)} .
\]
The reflection formula $\Gamma(x)\Gamma(1-x)=\pi/\sin\pi x$ gives
\begin{align*}
|\Gamma(c)|^4&=\frac{\pi^2}{\cosh^2\pi\delta},\\
|\Gamma(c-g)\Gamma(c+g)|^2&=\frac{\pi^2}{|\cos\pi(g-i\delta)|^2}
=\frac{\pi^2}{\cos^2\pi g+\sinh^2\pi\delta}.
\end{align*}
The transfer probability is therefore
\[
P=1-|A(\infty)|^2
=1-\frac{\cos^2\pi g+\sinh^2\pi\delta}{\cosh^2\pi\delta}
=\sin^2(\pi V_0T)\,\operatorname{sech}^2\!\left(\frac{\pi\Delta T}{2}\right).
\]
This is the Rosen--Zener formula.

At resonance, $\Delta=0$, the second factor is one and transfer can be complete. Far from resonance that factor falls exponentially. A larger mismatch $|\Delta|$ therefore suppresses transfer into a given level in this model, whether energy is released or absorbed.

\section*{Why vibration does not rescue the direct route}

Let $r$ be the O--O distance, and let $\chi_0$ and $\chi_v$ be the vibrational functions of O$_2(v=0)$ and O$_2^+(v)$. If the electronic coupling does not depend on $r$, integration over the bond gives
\[
V_v=V_0\int\chi_v(r)\chi_0(r)\,dr=V_0S_v .
\]
The number $S_v^2$ is the Franck--Condon factor. With $G(v)$ the vibrational energy of O$_2^+$, the product energies relative to the entrance are
\[
\Delta_v=-Q+G(v)-G(0).
\]
Efficient transfer asks for small $|\Delta_v|$ and appreciable $S_v^2$ in the same level.

An electron jump at fixed nuclear positions leaves the bond length and the nuclear momentum unchanged. At the O$_2$ bond length, the product curve of the model lies 3.3 eV below the entrance curve. To conserve energy in vibration, the bond would suddenly need that much kinetic energy $K_b$. In quantum terms, $\chi_v$ oscillates rapidly where $\chi_0$ is smooth, and the overlap integral cancels.

A local estimate illustrates the cancellation. Take $\chi_0\propto e^{-x^2/(4s^2)}$, with $s^2=1/(2\mu_b\omega)$, bond reduced mass $\mu_b$ and vibrational quantum $\omega$. Represent $\chi_v$ locally by a wave of momentum $q=\sqrt{2\mu_bK_b}$. Completing the square gives
\[
\int e^{-x^2/(4s^2)}e^{iqx}\,dx\propto e^{-q^2s^2}=e^{-K_b/\omega}.
\]
With $K_b=3.3$ eV and $\omega=0.20$ eV, the exponent is about $-16.5$ in the overlap and $-33$ in its square. The result depends strongly on the Gaussian shape assumed for $\chi_0$: with the Morse functions used below, the factor at resonance is many orders of magnitude smaller still. The estimate is therefore a guide to the mechanism and not a value for $S_v^2$.

Stretching the bond does not remove the mismatch within this model. Between 0.9 and 2.5 \AA, the vertical gap never falls below 2.0 eV.

\section*{Numbers for the collision}

The reduced mass is $40\times32/72=17.8$ atomic mass units, and the rough polarizability is 1.6 \AA$^3$. In atomic units these are $3.24\times10^4$ and 10.8, so
\[
k_L=2\pi\sqrt{\frac{10.8}{3.24\times10^4}}=0.115
\quad\text{or}\quad 7.0\times10^{-10}\ \mathrm{cm^3/s}.
\]
Classical trajectories at 0.02 and 0.10 eV give the same rate to three digits. The rough measured rate then implies
\[
\langle P\rangle=\frac{5\times10^{-11}}{7.0\times10^{-10}}\approx0.07 .
\]

For the close encounter, round values are chosen: kinetic energy 0.5 eV and $a=2$ \AA$^{-1}$, which give $T=21.5$ fs. With $\hbar$ restored, the factor $\operatorname{sech}^2(\pi\Delta T/2\hbar)$ has already dropped to 0.01 at a gap of 0.058 eV. At 3.7 eV it is about $10^{-164}$. Such a number describes the idealized smooth path, not a real collision; its meaning is that direct recoil is no outlet.

Both bonds are described by Morse curves with rough parameters. The O$_2$ curve has depth 5.2 eV, quantum 0.20 eV and length 1.2 \AA; the O$_2^+$ curve has 6.8 eV, 0.24 eV and 1.1 \AA. The Franck--Condon factors for $v=0$ to 5 are
\[
0.12,\quad0.31,\quad0.32,\quad0.18,\quad0.06,\quad0.01 .
\]
They are sensitive to the rounded curve parameters: with spectroscopic constants for both bonds, the factor for $v=0$ rises to 0.18 and that for $v=4$ falls to 0.03. The nearest resonant level is $v=19$, at 3.76 eV. Its computed factor is about $10^{-24}$; Morse curves built from spectroscopic constants give $4\times10^{-23}$. So small a number is very sensitive to the rough curves and should be read as negligible, not as a molecular constant. Letting the coupling vary as $e^{2r/\text{\AA}}$ leaves it near $10^{-23}$, with the same reservation.

A calculation with all channels together shows what the energy release does. The lowest 30 product levels are coupled to the entrance by $V_0S_v\operatorname{sech}(t/T)$, with $V_0=0.1$ eV. The entrance energy is also lowered by up to 0.5 eV at close range, as $\operatorname{sech}^2(t/T)$, so that it sweeps through two or three product levels. The curves, speed, coupling and sweep are held fixed, and only $Q$ is changed:
\begin{center}
\begin{tabular}{cc}
Energy release & Mean transfer probability\\
near 0.9 eV & 0.62\\
near 3.7 eV & below $10^{-15}$
\end{tabular}
\end{center}
Each mean covers twelve releases spread over 0.22 eV; near 0.9 eV the individual probabilities range from 0.08 to 1.0. In this comparison the less exothermic reaction is the efficient one, because its accessible levels have good overlap.

The printed value for the second case, $10^{-16}$, is itself an artefact of cutting off the coupling at $t=\pm16T$. A sudden cut leaves a probability of order $2[V_0\operatorname{sech}(16)/\Delta]^2$, which is about $10^{-16}$ for $\Delta\approx3.3$ eV. Without the cut, first-order perturbation theory gives about $10^{-18}$, mostly from $v=15$ and 16. Raising $V_0$ to 0.5 eV gives at most $3\times10^{-15}$, again of the size expected from the cut.

\section*{What the observed seven percent requires}

Suppose that some close-range interaction makes the entrance curve cross a product curve. Near the crossing the gap varies as $vFt$, where $F$ is the difference in slope. For weak vibronic coupling $H$, first-order perturbation theory gives the probability of transfer at one crossing:
\[
p\simeq\left|H\int_{-\infty}^{\infty}e^{ivFt^2/2}\,dt\right|^2
=\frac{2\pi H^2}{vF}.
\]
The Landau--Zener expression $p=1-\exp[-2\pi H^2/(vF)]$ has this weak-coupling limit.

A visit passes the crossing on the way in and on the way out. Transfer on one passage and not on the other can happen in two orders. If their relative phase averages out,
\[
P=p(1-p)+(1-p)p=2p(1-p).
\]
The root belonging to weak coupling is
\[
p=\frac{1-\sqrt{1-2P}}2=0.037\qquad\text{for }P=0.071 .
\]
Propagating the two-state equations through both crossings, with the phase averaged, returns $P=0.071$.

For the same speed, $v=1/(aT)=0.0233$ \AA/fs, and a chosen slope difference of 1 eV/\AA, the first-order formula gives
\[
H\simeq\sqrt{\frac{p\,\hbar vF}{2\pi}}
=\sqrt{\frac{0.037\times0.658\times0.0233\times1}{2\pi}}\ \mathrm{eV}
\approx0.01\ \mathrm{eV},
\]
with $\hbar=0.658$ eV\,fs. If the electronic coupling is 0.1 eV, the required Franck--Condon factor is $(0.0095/0.1)^2=0.009$. With the rough Morse curves, the highest level that offers this much is $v=5$, though only narrowly; with spectroscopic constants it would be $v=4$. To bring $v=5$ into resonance, the entrance curve would have to fall by 2.6 eV relative to the product curve; for $v=4$ the fall would be 2.8 eV.

The observed rate thus needs only a modest coupling, but one that the direct route computed above does not supply. The inferred 0.01 eV depends on the chosen speed and slope and on a single visit. It also counts every capture as able to react. Ar$^+$ has spin 1/2 and O$_2$ has spin 1, and only one third of random encounters have the total spin 1/2 of the ground-state products. If spin is conserved, those encounters must react with probability 0.21, and the coupling needed rises to 0.018 eV. With the same electronic coupling of 0.1 eV and the rough curves, the highest level with enough overlap is then $v=4$; with spectroscopic constants that level is borderline. Spin conservation is itself doubtful here: the spin--orbit splitting of Ar$^+$, about 0.18 eV, corresponds to a period of 23 fs, shorter than the encounter time $2T=43$ fs.

For $P=0.071$ the equation also has a root near $p=0.96$, where strong coupling makes the electron jump on both passages and return to O$_2$. The measured fraction alone cannot decide between the two.

Which route the real complex takes is not settled here. One conjecture involves the first excited electronic state of O$_2^+$. It lies roughly 0.3 eV above the reactants, so it is closed as a final product for most thermal collisions, but attraction within the complex might make it accessible for a time. Polarization alone supplies 0.14 eV at 3 \AA, so other binding or closer approach would be needed. That state is a spin quartet and the ground state a doublet, so spin--orbit coupling within the complex, at a changed bond length, would be needed to complete the transfer.

\section*{Conditions at 300 K}

Since $\sigma u$ is constant, captured pairs keep the ordinary thermal distribution of translational energy. Including the rotation of O$_2$, a fraction $3\times10^{-4}$ of captures has the 0.3 eV needed to open the excited product state. This is too small to account for seven percent.

Spin--orbit excited Ar$^+$ is a more serious exception, since it brings about 0.18 eV of its own. If one third of the ions were in that state, 3\% of all captures would have enough energy. That is nearly half of the observed fraction, but the estimate is sensitive to the rough threshold: with 0.34 eV, the value that tabulated ionization energies give, in place of 0.3 eV it falls to 1\%. Nor does having the energy ensure transfer: the overlap between O$_2(v=0)$ and the lowest level of the excited state also matters, and it is not computed here. A quoted thermal rate should therefore refer to ions whose internal state is known.

Other corrections are smaller, provided O$_2$ does not align with the approaching ion. The population of O$_2(v=1)$ is $5\times10^{-4}$ of that in $v=0$. Adding a rough O$_2$ quadrupole of $-0.1\,e$\AA$^2$ with randomly frozen orientations changes the mean capture cross section at energy $3kT/2$ by 0.2\%, and by 1\% if a polarizability anisotropy of 1.1 \AA$^3$ is included. These averages hide a cancellation: a molecule held along the collision axis would capture about 40\% more. Reorientation during approach is not treated here. About 107 partial waves contribute at that energy, which supports classical capture.

\section*{Consequence in a processing plasma}

Take an Ar/O$_2$ plasma at 300 K and 0.02 Torr, of which 0.01 Torr is O$_2$. These are rough values for low-pressure processing. The O$_2$ density is $n=3.2\times10^{14}$ cm$^{-3}$. An ion that travels 2 cm at $10^5$ cm/s spends $t=20$ $\mu$s in the gas. The share of Ar$^+$ converted on the way is
\[
1-e^{-nkt}=1-e^{-0.32}=0.27
\]
with the measured rate. With the capture rate the exponent is $-4.5$ and the share is 0.99. Equating capture with reaction would thus predict that almost no Ar$^+$ survives the path, whereas the measured rate lets nearly three quarters of it through, for these conditions and this loss process. The composition of the total ion flux also depends on the O$_2^+$ made directly by electron impact.

Real discharges break the thermal assumption. The stated ion speed alone gives a relative energy of 0.09 eV, and the thermal motion of O$_2$ raises the mean to about 0.11 eV. The thermal mean at 300 K is 0.04 eV, so the 300 K rate is being used outside its range. Resonant charge exchange between Ar$^+$ and Ar also slows the ions and lengthens their stay. If the product $kt$ were half as large, the converted share would be 0.15; if twice as large, 0.47. Third-body collisions matter little at this pressure: for an assumed complex lifetime of 1 ns, their probability is about $5\times10^{-4}$. The numerical output lists the remaining inputs and intermediate values.

\section*{Computed results}
\begin{verbatim}
Gas temperature: 300 K
O2 polarizability, rough input: 1.6 angstrom^3
Energy release, rough input: 3.7 eV
Measured rate, rough input: 5e-11 cm3/s
O2 Morse depth, quantum, length (rough): 5.2 eV, 0.2 eV, 1.2 angstrom
O2+ Morse depth, quantum, length (rough): 6.8 eV, 0.24 eV, 1.1 angstrom
Capture rate, formula: 7.03e-10 cm3/s
Capture rate, formula: 0.1147 atomic units
Capture rate, trajectories at 0.02 eV: 7.03e-10 cm3/s
Capture rate, trajectories at 0.10 eV: 7.03e-10 cm3/s
Measured rate / capture rate: 0.071
Capture impact parameter at 3kT/2: 5.87 angstrom
Barrier radius at 3kT/2: 4.15 angstrom
Gap change there for 0.1 angstrom^3 mismatch: 0.00242 eV
Franck-Condon factors v=0..5: 0.123 0.309 0.320 0.178 0.057 0.011
Nearest resonant O2+ level v: 19
Its energy above O2+(v=0): 3.76 eV
Its Franck-Condon factor: 1.3e-24
Same, coupling varying as exp(2 r/angstrom): 1.5e-23
Vertical gap at the O2 bond length: 3.3 eV
Smallest vertical gap, bond 0.9-2.5 angstrom: 2 eV
Model contact energy, decay: 0.5 eV, 2.0 per angstrom
Model coupling, sweep, slope: 0.1 eV, 0.5 eV, 1.0 eV/angstrom
Pulse time T: 21.5 fs
Gap at which sech^2 factor is 0.01: 0.0584 eV
log10 of sech^2 factor at full release: -164
Two-level test P, numeric and formula: 0.2953, 0.2953
Mean P, release near 0.9 eV: 0.623
Mean P, release near 3.7 eV: 9.6e-17
Largest P near 3.7 eV with 0.5 eV coupling: 3.0e-15
Single-crossing p for measured fraction: 0.0369
Two-crossing P, propagated: 0.0712
Vibronic coupling needed: 0.00959 eV
Franck-Condon factor needed: 0.0092
Highest level with that factor, v: 5
Relative shift needed to reach it: 2.56 eV
Frozen-quadrupole capture / Langevin: 0.998
Excited O2+ threshold, rough input: 0.3 eV
Captures with energy to open it: 3.1e-04
Same via Ar+ J=1/2, one third of ions: 0.033
O2(v=1)/O2(v=0) population: 5.1e-04
Polarization energy at 3 angstrom: 0.142 eV
Partial waves captured at 3kT/2: 107
O2 and total pressure: 0.01 Torr, 0.02 Torr
O2 density: 3.22e+14 cm^-3
Ion path and speed: 2.0 cm, 1e+05 cm/s
Ion dwell time: 20 microseconds
Ar+ converted, measured rate: 0.275
Ar+ converted, capture rate: 0.989
Relative energy at that drift speed: 0.0921 eV
Mean thermal relative energy 3kT/2: 0.0388 eV
Third-body captures in 1 ns complex life: 4.5e-04
\end{verbatim}
